# Why a deep carbon-like acceptor in GaN emits yellow light

Two symmetries and one dimensional argument nearly fix the energy of the yellow photon. Moving the zero of electron energy cannot change a photon energy, so the level of the acceptor can enter only through its distance from the electron that falls into it. That electron comes from the conduction band, and the distance is \(E_g-\varepsilon\), where \(E_g\) is the gap and \(\varepsilon\) the acceptor level above the valence-band edge. The lattice also takes energy. If the atoms are left a mass-weighted distance \(\Delta\) from the minimum of a harmonic well of frequency \(\Omega_-\), the cost is unchanged by \(\Delta\to-\Delta\), and the one classical energy these quantities form is \(\Omega_-^2\Delta^2\). A strained final state leaves less for the photon, so

\[
E_{\rm em}=E_g-\varepsilon-C\,\Omega_-^2\Delta^2,\qquad C>0 .
\]

The work done against a linear restoring force gives \(C=1/2\). The photon energy therefore differs from the level in two ways: it is measured from the other band, and it is reduced by strain.

## The level and the optical cycle

Let A stand for an acceptor on the nitrogen site, modelled on carbon. Its relaxed total energies, without vibrations, are \(U_0\) for neutral A⁰ and \(U_-\) for A⁻. Electron energies are measured from the valence-band edge. Forming A⁻ takes an electron from a reservoir at the Fermi level \(E_F\), so the two charge states cost the same when \(U_0=U_--E_F\). This defines the thermodynamic level

\[
\varepsilon=U_--U_0 .
\]

Both energies are relaxed, each at its own geometry.

In n-type material the acceptor is normally A⁻. Light or injection supplies a hole, A⁻ captures it, and the lattice relaxes around A⁰. A conduction electron then recombines with the bound hole:

\[
{\rm A}^0+e^-\longrightarrow {\rm A}^-+\text{photon}.
\]

The initial energy is \(U_0+E_g\). During the electronic transition the nuclei do not have time to move, so A⁻ is born at the geometry of A⁰, with energy \(U_-+\lambda_-\). Subtracting,

\[
E_{\rm em}=U_0+E_g-U_--\lambda_-=E_g-\varepsilon-\lambda_-,\qquad
\lambda_-=\tfrac12\Omega_-^2\Delta^2 .
\]

The strain belongs to the final charge state. In the reverse process light removes an electron from relaxed A⁻ and creates A⁰ at the wrong geometry. With \(\Omega_0\) the frequency of A⁰,

\[
E_{\rm abs}=E_g-\varepsilon+\lambda_0,\qquad \lambda_0=\tfrac12\Omega_0^2\Delta^2,
\]

so \(E_{\rm abs}-E_{\rm em}=\lambda_0+\lambda_-\). If \(\Delta=0\), the two energies coincide.

## Numbers for a GaN-like acceptor

The inputs are rough typical values, not the result of a first-principles calculation: \(E_g=3.50\) eV at low temperature, \(\varepsilon=0.90\) eV, \(\Omega_-=0.040\) eV and \(\Omega_0=0.036\) eV. The algebra uses atomic units, with \(\hbar=1\). Four gallium neighbours, each of mass 69.7 u, sit 0.09 Å further out in A⁰ than in A⁻. The mass-weighted displacement is

\[
\sqrt{4\times69.7}\times0.09=1.50\ {\rm u^{1/2}\,Å}.
\]

Restoring \(\hbar\), \(\lambda_-=\frac12(\hbar\Omega_-)^2(\Delta/\hbar)^2\), which gives 0.432 eV. The same displacement in the softer A⁰ well gives \(\lambda_0=0.432\times(0.036/0.040)^2=0.350\) eV. Hence

\[
E_{\rm em}=3.50-0.90-0.432=2.17\ {\rm eV},
\]

or 572 nm, which is yellow. Absorption lies at \(2.60+0.35=2.95\) eV.

Subtracting the emission energy from the gap returns \(\varepsilon+\lambda_-=1.33\) eV, not the level at 0.90 eV. The vertical energy fixes this sum but cannot separate its two parts. The maximum of the band, found below, lies up to 0.06 eV above the vertical energy, so reading the sum from the maximum makes it too small by that amount.

## Why the relaxation is strong

Suppose a hole has probability \(n_i\) on site \(i\), and its energy there falls by \(g x_i\) when a local spring of stiffness \(k\) is displaced by \(x_i\). For a normalised eigenstate \(\psi\) of the hole Hamiltonian \(H\), with \(H\psi=e\psi\) and so \(e=\langle\psi|H|\psi\rangle\),

\[
\frac{\partial e}{\partial x_i}
=\Big\langle\psi\Big|\frac{\partial H}{\partial x_i}\Big|\psi\Big\rangle
+e\,\frac{\partial\langle\psi|\psi\rangle}{\partial x_i}=-g n_i ,
\]

because the norm is constant. The total energy \(e+\frac12k\sum_i x_i^2\) is stationary when \(kx_i=gn_i\). The strain is then

\[
\tfrac12k\sum_i x_i^2=\frac{g^2}{2k}\sum_i n_i^2 .
\]

When an electron fills the hole, this energy is left in the lattice; it plays the part of \(\lambda_-\). A hole spread evenly over \(N\) sites has \(\sum n_i^2=1/N\), so spreading weakens the strain.

A chain of 21 sites shows how depth enters. It is an illustration with round parameters, not a model of GaN: hopping 1 eV, \(g=3\) eV/Å and \(k=9\) eV/Å², all held fixed while the attraction at the central site is changed. Direct minimisation of the total energy, without using the force formula, gives:

| Central attraction | \(\sum n_i^2\) | Strain |
|---|---:|---:|
| 0.3 eV | 0.171 | 0.086 eV |
| 1.5 eV | 0.563 | 0.281 eV |

Since \(g^2/2k=0.5\) eV, the last column is half the middle one, as the formula requires. A chain of 61 sites lowers the entries of the first row by 0.001 and leaves the second unchanged. In this model the deeper centre localises the hole more strongly, and the strain is larger. The two effects reinforce each other, because the strain lowers the hole's energy most where the hole already sits.

A hydrogenic acceptor is the opposite limit. For hole mass \(m\) and dielectric constant \(\kappa\), the radial equation is

\[
-\frac{u''}{2m}-\frac{u}{\kappa r}=Eu .
\]

Insert \(u=re^{-r/a}\), for which \(u''=(-2/a+r/a^2)e^{-r/a}\). The terms without \(r\) require \(1/(ma)=1/\kappa\), so \(a=\kappa/m\). The terms proportional to \(r\) give \(E=-1/(2ma^2)=-m/(2\kappa^2)\). With rough values \(m=1.5\) and \(\kappa=9\), the binding energy is 0.25 eV. Neglecting relaxation, emission would lie at 3.25 eV, or 382 nm, in the near ultraviolet. Masses of 1 and 2 give bindings of 0.17 and 0.34 eV, so the uncertain and anisotropic hole mass does not turn this emission yellow. Reaching 2.17 eV would take a strain of 1.08 eV, which a spread-out hole is poorly placed to supply. The radius \(a\) is only 3.2 Å here, about one lattice constant, so the effective-mass picture is marginal: the hole covers some tens of nitrogen sites for \(m=1.5\) and fewer for heavier masses. A shallow level therefore does not by itself guarantee a spread-out hole or a small strain in a real crystal.

## From a vertical energy to a band

Nuclei are quantum particles, so emission produces a set of vibrational lines. Put the A⁰ minimum at \(q=0\) and the A⁻ minimum at \(q=\Delta\). With \(E_0=E_g-\varepsilon\), the zero-phonon line joins the two lowest vibrational states:

\[
E_{\rm ZPL}=E_0+\tfrac12(\Omega_0-\Omega_-)=2.598\ {\rm eV}.
\]

To find the whole band, let \(H_i\) and \(H_f\) be the initial and final vibrational Hamiltonians, including their electronic energies. For a constant optical matrix element, the line from \(|i\rangle\) to \(|n\rangle\) has weight \(|\langle n|i\rangle|^2\). Completeness of the final states gives

\[
\sum_n|\langle n|i\rangle|^2(E_i-E_n)=\langle i|H_i-H_f|i\rangle .
\]

Since \((E_i-H_f)|i\rangle=(H_i-H_f)|i\rangle\), the second moment is likewise \(\langle i|(H_i-H_f)^2|i\rangle\). The kinetic energies cancel in the difference:

\[
H_i-H_f=E_0+\tfrac12\Omega_0^2q^2-\tfrac12\Omega_-^2(q-\Delta)^2
=E_{\rm em}+bq+cq^2,
\]

with \(b=\Omega_-^2\Delta\) and \(c=\frac12(\Omega_0^2-\Omega_-^2)\).

The thermal averages of \(q^2\) and \(q^4\) are now needed. In oscillator state \(v\), ladder operators give

\[
\langle q^2\rangle_v=\frac{2v+1}{2\Omega_0},\qquad
\langle q^4\rangle_v=\frac{v(v-1)+(2v+1)^2+(v+1)(v+2)}{4\Omega_0^2}.
\]

The second numerator is \(6v^2+6v+3\). Boltzmann weights have \(\langle v\rangle=\bar n=1/(e^{\Omega_0/kT}-1)\) and \(\langle v^2\rangle=2\bar n^2+\bar n\), where \(k\) in \(kT\) is Boltzmann's constant. Therefore

\[
s\equiv\langle q^2\rangle=\frac{2\bar n+1}{2\Omega_0}
=\frac{\coth(\Omega_0/2kT)}{2\Omega_0},\qquad
\langle q^4\rangle=\frac{3(2\bar n+1)^2}{4\Omega_0^2}=3s^2 .
\]

Odd averages vanish by reflection. The mean and variance follow:

\[
\bar E=E_{\rm em}+cs,\qquad \sigma^2=b^2s+c^2(3s^2-s^2)=b^2s+2c^2s^2 .
\]

Sums over numerically computed vibrational states reproduce both formulas at 10 K and 300 K. With the gap held fixed, the mean is 2.166 eV at 10 K and 2.164 eV at 300 K, close to the vertical 2.168 eV. At 300 K, \(\sigma=0.179\) eV.

The weak zero-phonon line can be understood with equal frequencies \(\Omega\) at low temperature. The final lowering operator is \(a_f=a_i-\sqrt{\Omega/2}\,\Delta\), so

\[
a_f|0_i\rangle=-\sqrt S\,|0_i\rangle,\qquad S=\tfrac12\Omega\Delta^2=\lambda_-/\Omega .
\]

Using \(\langle n_f|=\langle0_f|a_f^n/\sqrt{n!}\) and normalising the sum over \(n\),

\[
|\langle n_f|0_i\rangle|^2=e^{-S}\frac{S^n}{n!}.
\]

Here \(S=0.432/0.040=10.8\), and \(e^{-S}\) is about \(2\times10^{-5}\). The actual unequal wells give \(3.6\times10^{-5}\). Nearly all the light is in phonon-assisted lines. For \(S\ll1\) the zero-phonon line would dominate instead, and the vertical energy would lie only \(S\Omega\), a small fraction of one phonon, below it.

After Gaussian smoothing by 0.030 eV, the 300 K band has full width 0.42 eV at half maximum and peaks at 2.185 eV, slightly above its mean. For equal wells at low temperature, the number of emitted phonons has third central moment \(S\), so the photon energy has \(-S\Omega^3\): a tail towards low energy. Unequal wells add, to first order in \(c\) and with \(q\) treated classically, \(3b^2c\langle q^2(q^2-s)\rangle=6b^2cs^2\), also negative because \(c<0\). Both terms have the sign that puts the maximum of a nearly Gaussian band above its mean.

The emission probability adds a factor \(E^r\). For photon number per unit energy, a constant dipole matrix element gives \(r=3\). A constant momentum matrix element, which is proportional to energy times the dipole element, gives \(r=1\). Maximising \(r\ln E-(E-E_m)^2/2\sigma_t^2\), with \(E_m\) the maximum at \(r=0\) and \(\sigma_t\) the smoothed width, yields

\[
E-E_m=\frac{r\sigma_t^2}{E}\simeq\frac{r\sigma_t^2}{E_m}.
\]

Since \(\sigma_t^2=0.179^2+0.030^2=0.033\) eV², the estimates are 0.015 and 0.045 eV. The calculated maxima, 2.200 and 2.227 eV, have moved by 0.015 and 0.042 eV.

## Why the electron can emit light

The electron could instead give its energy to phonons. Classically this requires a geometry at which the two energy curves meet. For equal frequencies,

\[
\tfrac12\Omega^2(q-\Delta)^2=E_0+\tfrac12\Omega^2q^2
\quad\Rightarrow\quad
q=-\frac{E_0-\lambda_-}{\Omega^2\Delta}.
\]

The barrier above relaxed A⁰ is therefore

\[
\tfrac12\Omega^2q^2=\frac{(E_0-\lambda_-)^2}{2\Omega^2\Delta^2}
=\frac{(E_0-\lambda_-)^2}{4\lambda_-}.
\]

This would be 2.7 eV here. The softer A⁰ well lowers it to 1.53 eV, still far above the thermal energy. This value is rough, because the curves meet about \(2\Delta\) beyond the A⁰ minimum, where the wells need not remain harmonic.

Nuclei can also tunnel. About \(2.60/0.040=65\) phonons must be emitted. In the equal-frequency model, the squared overlaps averaged over thermally occupied initial states at 300 K give a weight near \(10^{-24}\). The unequal wells, with their lower barrier, give a weight near \(10^{-18}\), about six orders of magnitude larger, so the number is very sensitive to the curvatures. Neither value is a capture rate, which also needs the electronic coupling. A very small weight makes it plausible, but does not prove, that radiative capture competes at this centre. If \(\lambda_-\) approached \(E_0\), the barrier would vanish and this argument would fail.

## Heat measures the other energy

The thermodynamic level governs the populations. An oscillator has partition function \(z=1/[2\sinh(\Omega/2kT)]\). If A⁰ has electronic degeneracy \(g_0\) and A⁻ has one state,

\[
\frac{N_0}{N_-}=g_0\frac{z_0}{z_-}e^{(\varepsilon-E_F)/kT}.
\]

The populations are equal at

\[
E_F=\varepsilon+kT\ln\!\left[g_0\frac{\sinh(\Omega_-/2kT)}{\sinh(\Omega_0/2kT)}\right].
\]

For \(g_0=2\) at 300 K this is 0.921 eV: the thermal correction is 0.021 eV, far smaller than the strain.

Luminescence is lost when the bound hole escapes to the valence band before an electron arrives. In equilibrium, hole release balances hole capture, \(e_pN_0=c_p p N_-\). For non-degenerate holes in a parabolic band,

\[
p=\frac{(2m)^{3/2}}{2\pi^2}\int_0^\infty\!\sqrt{x}\,e^{-(x+E_F)/kT}dx
=N_Ve^{-E_F/kT},\quad
N_V=2\left(\frac{mkT}{2\pi}\right)^{3/2}.
\]

Setting \(z_0/z_-\) to one, which alters the 300 K rate by roughly a tenth, gives

\[
e_p=c_p p\frac{N_-}{N_0}=\frac{c_pN_V}{g_0}e^{-\varepsilon/kT}.
\]

Take rough constant coefficients: \(c_p=3\times10^{-7}\) cm³/s for holes and \(10^{-13}\) cm³/s for radiative electron capture. At an electron density of \(10^{17}\) cm⁻³, the radiative rate is \(10^4\) s⁻¹. Hole release is \(5\times10^{-3}\) s⁻¹ at 300 K and overtakes radiation near 495 K. Putting the apparent level of 1.33 eV in place of \(\varepsilon\), with all else fixed, moves the crossing to 714 K. The optical and thermal energies thus have different consequences.

The crossing is not a precise quenching temperature. A hundredfold smaller \(c_p\), with the true level, moves it to 620 K; a thermally activated capture coefficient would change the slope as well. Released holes can also be recaptured.

## The real material and the limits of the model

The yellow band associated with carbon in GaN lies at roughly 2.2 eV, and the carbon acceptor level at roughly 0.9 eV. The inputs were chosen in this regime, so the agreement shows consistency, not an independent prediction. Nor does it identify carbon: another defect with a similar \(\varepsilon+\lambda_-\) could emit at the same energy. Evidence that the band follows the carbon content, together with separate measurements of the level and the strain, would make the assignment stronger.

Several neglected effects move the emission by hundredths of an eV. Gap shrinkage to 300 K lowers it by roughly 0.07 eV if \(\varepsilon\) stays fixed relative to the valence band. Free electrons have a mean thermal energy of 0.039 eV. If the A⁻ curvature rises by 10% across the displacement, \(\lambda_-\) grows by one third of that fraction, and emission falls by 0.014 eV. An electron on a donor 0.03 eV deep and 100 Å away starts lower, but attraction between the ionised donor and A⁻ returns part of the energy; the net change is −0.014 eV. The electron density is 0.045 of the effective band density at 300 K, so degeneracy is weak.

A device field matters more for hole release. The potential energy of a hole leaving A⁻ is \(-1/(\kappa r)-Fr\) along the field \(F\), in atomic units. Its maximum is at \(r=1/\sqrt{\kappa F}\), where it equals \(-2\sqrt{F/\kappa}\). At 1 MV/cm, below a rough breakdown field of 3 MV/cm, the barrier falls by 0.25 eV. That is about ten times \(kT\) at 300 K, so the zero-field release rate does not apply in a high-field region. Tunnelling through a plain triangular barrier has exponent

\[
2\int_0^{\varepsilon/F}\!\sqrt{2m(\varepsilon-Fx)}\,dx
=\frac{4\sqrt{2m}\,\varepsilon^{3/2}}{3F}=71,
\]

and, straight from the level, is negligible at 300 K for the heavy mass \(m=1.5\) used here. Holes first raised by heat towards the top of the barrier tunnel more easily, and this estimate leaves them out. The exponent scales as \(\sqrt m\), so a mass of 0.3 would give 32. The attraction of A⁻ thins the barrier and lowers these exponents to 63 and 28, to be compared with \((0.90-0.25)/kT=25\) for thermal escape over the top at 300 K. For light holes tunnelling can therefore compete with thermal release near room temperature and outrun it on cooling. For the heavy mass it does so only below roughly 120 K, where both processes are negligible beside the radiative rate. If the lattice stays frozen during tunnelling, the depth is \(\varepsilon+\lambda_-\) rather than \(\varepsilon\), and the exponents nearly double. An insulating, carbon-compensated buffer also has far fewer free electrons than assumed here. Its radiative rate is lower in proportion, and with the other parameters fixed, hole release wins at a lower temperature. The numerical output below lists the values used.

## Computed results

```
Input gap: 3.500 eV
Input level above valence edge: 0.900 eV
Input phonon energy A-: 0.040 eV
Input phonon energy A0: 0.036 eV
Input Ga mass: 69.7 u
Input shift of each of 4 Ga: 0.090 angstrom
Mass-weighted shift: 1.503 u^(1/2) angstrom
Strain energy A-: 0.432 eV
Strain energy A0: 0.350 eV
Gap minus level: 2.600 eV
Zero-phonon energy: 2.598 eV
Vertical emission: 2.168 eV
Vertical emission wavelength: 571.9 nm
Vertical absorption: 2.950 eV
Absorption minus emission: 0.782 eV
Apparent level from vertical emission: 1.332 eV
Equal-population Fermi level, 300 K, g0=2: 0.921 eV
Huang-Rhys factor A-: 10.80
Zero-phonon weight, low T: 3.58e-05
Mean emission, 10 K: 2.166 eV
Mean emission, 300 K, fixed gap: 2.164 eV
Band standard deviation, 300 K: 0.179 eV
Added Gaussian smoothing: 0.030 eV
Smoothed band full width, 300 K: 0.422 eV
Band maximum, 300 K, prefactor E^0: 2.185 eV
Band maximum, 300 K, prefactor E^1: 2.200 eV
Band maximum, 300 K, prefactor E^3: 2.227 eV
Electron-capture crossing barrier: 1.532 eV
Log10 equal-frequency 65-phonon weight, 300 K: -23.9
Chain inputs: hop 1.0 eV, force 3.0 eV/angstrom, spring 9.0 eV/angstrom^2, sites 21
Chain depths shallow, deep: 0.3, 1.5 eV
Chain sum n^2 shallow, deep: 0.171, 0.563
Chain strain shallow, deep: 0.086, 0.281 eV
Rough masses hole, electron: 1.5, 0.2 m_e; dielectric constant: 9.0
Hydrogenic acceptor binding: 0.252 eV
Hydrogenic acceptor emission: 3.248 eV
Hydrogenic emission wavelength: 381.7 nm
Rough capture coefficients hole, radiative electron: 3.0e-07, 1.0e-13 cm^3/s
Electron density: 1.0e+17 cm^-3
Radiative rate per neutral acceptor: 1.00e+04 s^-1
Hole release rate, 300 K: 5.25e-03 s^-1
Release=radiative temperature, true level: 495 K
Same temperature, apparent level: 714 K
Same, true level, hole capture / 100: 620 K
Emission change, 10% curvature rise: -0.014 eV
Rough gap change, low T to 300 K: -0.070 eV
Mean free-electron thermal energy, 300 K: 0.039 eV
Donor-pair change: -0.014 eV (depth 0.03 eV, distance 100 angstrom)
Electron density / band density, 300 K: 0.045
Hydrogenic binding, hole mass 1 and 2 m_e: 0.168, 0.336 eV
Device field, rough breakdown field: 1.0, 3.0 MV/cm
Hole-barrier lowering at device field: 0.253 eV
Triangular-barrier tunnelling exponent: 71.4
```
